# Why isolated interstitial oxygen in silicon is not a double donor: test program

```python
"""
Result under test: oxygen inserted in a Si-Si bond leaves no donor electron.
With N network atoms and one bridging oxygen, the 4N+6 valence electrons
exactly fill the 2N+3 levels below an unchanged, empty host gap.  A four-bonded
group-VI atom replacing a network atom instead has two electrons left over.

Model (Hartree; zero = energy of a silicon hybrid):
  a        coupling -a between different hybrids of one atom
  b        coupling -b between the two hybrids of a bond
  e_s,e_p  oxygen s and p energies
  t_s,t_p  coupling strengths of oxygen s and p to a facing hybrid
  theta    Si-O-Si angle
  U        lowering of the hybrids on a substitutional group-VI atom
The molecular check uses restricted Hartree-Fock, def2-SVP, lengths in bohr.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, lo

hartree_ev = physical_constants["Hartree energy in eV"][0]
a, b = 0.04, 0.10
e_s, e_p = -0.90, -0.25
t_s, t_p = 0.25, 0.30
theta = np.deg2rad(150.0)
U = 0.10
cells = 3
tol = 1e-9


def diamond_network(n_cells):
    """Hybrid Hamiltonian and bond list of a periodic diamond supercell."""
    period = 4 * n_cells
    fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
    steps = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
    first = [tuple(4 * np.array(c) + np.array(f))
             for c in itertools.product(range(n_cells), repeat=3) for f in fcc]
    second = [tuple((np.array(p) + 1) % period) for p in first]
    index = {tuple(int(x) for x in p): i for i, p in enumerate(first + second)}
    n_atoms = len(index)
    ham = np.kron(np.eye(n_atoms), -a * (np.ones((4, 4)) - np.eye(4)))
    bonds = []
    for p in first:
        i = index[tuple(int(x) for x in p)]
        for k, d in enumerate(steps):
            q = tuple(int(x) for x in (np.array(p) + np.array(d)) % period)
            pair = (4 * i + k, 4 * index[q] + k)
            bonds.append(pair)
            ham[pair[0], pair[1]] = ham[pair[1], pair[0]] = -b
    return ham, bonds, n_atoms


half = theta / 2
directions = np.array([[-np.sin(half), 0, np.cos(half)],
                       [np.sin(half), 0, np.cos(half)]])
oxygen_levels = np.array([e_s, e_p, e_p, e_p])
# Rows: oxygen s, px, py, pz.  Columns: the two facing silicon hybrids.
bridge_coupling = np.vstack([-t_s * np.ones(2), t_p * directions.T])


def insert_oxygen(host, chosen_bonds, strength=1.0):
    """Cut each chosen bond and connect its hybrids through an oxygen atom."""
    n = len(host)
    ham = np.zeros((n + 4 * len(chosen_bonds),) * 2)
    ham[:n, :n] = host
    for m, (i, j) in enumerate(chosen_bonds):
        ham[i, j] = ham[j, i] = 0.0
        ox = np.arange(n + 4 * m, n + 4 * m + 4)
        ham[ox, ox] = oxygen_levels
        ham[np.ix_(ox, [i, j])] = strength * bridge_coupling
        ham[np.ix_([i, j], ox)] = strength * bridge_coupling.T
    return ham


host, bonds, N = diamond_network(cells)
assert len(bonds) == 2 * N
assert np.all(np.count_nonzero(np.isclose(host, -b), axis=1) == 1)
host_levels = np.linalg.eigvalsh(host)
valence_edge, conduction_edge = a - b, b - 3 * a
midgap = -a
assert abs(host_levels[2 * N - 1] - valence_edge) < tol
assert abs(host_levels[2 * N] - conduction_edge) < tol


def gap_count(levels):
    return int(np.sum((levels > valence_edge + tol)
                      & (levels < conduction_edge - tol)))


# The isolated bridge, its hybrids at -a, midway between the intra-atomic levels -3a and a.
bridge = np.zeros((6, 6))
bridge[:2, :2] = -a * np.eye(2)
bridge[2:, 2:] = np.diag(oxygen_levels)
bridge[2:, :2] = bridge_coupling
bridge[:2, 2:] = bridge_coupling.T
bridge_levels = np.linalg.eigvalsh(bridge)


def bridge_push(energy):
    """Closed formulas for the upward push of odd and even hybrid pairs."""
    odd = 2 * t_p**2 * np.sin(half)**2 / (energy - e_p)
    even = (2 * t_s**2 / (energy - e_s)
            + 2 * t_p**2 * np.cos(half)**2 / (energy - e_p))
    return odd, even


push_odd, push_even = bridge_push(b - a)
assert max(e_s, e_p) < -a - b and min(push_odd, push_even) >= b
assert bridge_levels[3] <= -a - b and bridge_levels[4] >= b - a
# Each coupled antibonding level must solve E = -a + push(E).
odd_top, even_top = [
    min(bridge_levels[4:], key=lambda x: abs(x + a - bridge_push(x)[s]))
    for s in (0, 1)]
assert abs(odd_top + a - bridge_push(odd_top)[0]) < tol
assert abs(even_top + a - bridge_push(even_top)[1]) < tol

# One interstitial oxygen in the crystal.
site = bonds[0]
oxygen_crystal = insert_oxygen(host, [site])
oxygen_spectrum = np.linalg.eigvalsh(oxygen_crystal)
below = int(np.sum(oxygen_spectrum < midgap))
electrons = 4 * N + 6
assert 2 * below == electrons
assert gap_count(oxygen_spectrum) == 0

# Count levels again after eliminating oxygen from the eigenvalue problem.
cut = host.copy()
cut[site[0], site[1]] = cut[site[1], site[0]] = 0.0
for energy in (-0.101, midgap, 0.053):
    reduced = cut - energy * np.eye(4 * N)
    push = bridge_coupling.T @ np.diag(1 / (energy - oxygen_levels)) @ bridge_coupling
    reduced[np.ix_(site, site)] += push
    count = 4 + np.sum(np.linalg.eigvalsh(reduced) < 0)
    assert count == np.sum(oxygen_spectrum < energy)

# Many bridges at random bonds, including possible neighbouring bridges.
rng = np.random.default_rng(7)
n_many = 12
many_sites = [bonds[i] for i in rng.choice(len(bonds), n_many, replace=False)]
many_spectrum = np.linalg.eigvalsh(insert_oxygen(host, many_sites))
many_below = int(np.sum(many_spectrum < midgap))
many_electrons = 4 * N + 6 * n_many
assert 2 * many_below == many_electrons and gap_count(many_spectrum) == 0

# Stronger oxygen coupling may only raise the lowest empty level.
strengths = [0.0, 0.1, 0.2, 0.5, 1.0]
scan = []
for strength in strengths:
    levels = np.linalg.eigvalsh(insert_oxygen(host, [site], strength))
    scan.append((levels[2 * N + 2], levels[2 * N + 3], gap_count(levels)))
assert np.all(np.diff([row[1] for row in scan]) >= -tol)

# A four-bonded substitutional group-VI atom.
substituted = host.copy()
substituted[np.arange(4), np.arange(4)] -= U
sub_levels = np.linalg.eigvalsh(substituted)
sub_electrons = 4 * (N - 1) + 6
extra_level = sub_levels[sub_electrons // 2 - 1]
extra_bound = -3 * a - U / 2 + np.sqrt(b**2 + U**2 / 4)
assert sub_electrons - 2 * (2 * N) == 2
assert extra_bound > valence_edge
assert extra_bound - tol <= extra_level <= conduction_edge + tol
assert sub_levels[2 * N - 1] <= valence_edge + tol

# Real atoms: disilane and disiloxane at chosen geometries.
si_o, si_si, si_h = 3.1, 4.4, 2.8


def silyl(position, away):
    """SiH3 with tetrahedral angles; away points away from its partner."""
    y_axis = np.array([0.0, 1.0, 0.0])
    side = np.cross(y_axis, away)
    atoms = [("Si", tuple(position))]
    for phi in 2 * np.pi * np.arange(3) / 3:
        ray = away / 3 + np.sqrt(8) / 3 * (np.cos(phi) * side + np.sin(phi) * y_axis)
        atoms.append(("H", tuple(position + si_h * ray)))
    return atoms


def hartree_fock(atoms):
    mol = gto.M(atom=atoms, unit="Bohr", basis="def2-svp", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    return mol, mf


x_axis = np.array([1.0, 0.0, 0.0])
_, disilane = hartree_fock(silyl(-si_si / 2 * x_axis, -x_axis)
                           + silyl(si_si / 2 * x_axis, x_axis))
mol_o, disiloxane = hartree_fock([("O", (0.0, 0.0, 0.0))]
                                + silyl(si_o * directions[0], directions[0])
                                + silyl(si_o * directions[1], directions[1]))
homo_disilane = disilane.mo_energy[disilane.mo_occ > 0].max()
homo_disiloxane = disiloxane.mo_energy[disiloxane.mo_occ > 0].max()
assert homo_disiloxane < homo_disilane

# Oxygen is the first atom; its intrinsic orbitals are 1s, 2s and three 2p.
occupied = disiloxane.mo_coeff[:, disiloxane.mo_occ > 0]
overlap = disiloxane.get_ovlp()
intrinsic = lo.orth.vec_lowdin(lo.iao.iao(mol_o, occupied), overlap)
projection = intrinsic.T @ overlap @ occupied
density = 2 * projection @ projection.T
assert abs(np.trace(density) - mol_o.nelectron) < 1e-5
oxygen_occupations = np.linalg.eigvalsh(density[:5, :5])
assert np.all(oxygen_occupations > 1.0)
oxygen_charge = 8 - oxygen_occupations.sum()

print(f"Network atoms N: {N}")
print(f"Couplings a, b: {a:.2f}, {b:.2f} Hartree")
print(f"Oxygen energies e_s, e_p: {e_s:.2f}, {e_p:.2f} Hartree")
print(f"Oxygen couplings t_s, t_p: {t_s:.2f}, {t_p:.2f} Hartree")
print(f"Si-O-Si angle: {np.rad2deg(theta):.0f} degrees")
print(f"Host valence edge: {host_levels[2*N-1]:.5f} Hartree")
print(f"Host conduction edge: {host_levels[2*N]:.5f} Hartree")
gap = host_levels[2 * N] - host_levels[2 * N - 1]
print(f"Host gap: {gap:.5f} Hartree = {gap*hartree_ev:.3f} eV")
print(f"Bridge thresholds -a-b, b-a: {-a-b:.3f}, {b-a:.3f} Hartree")
print(f"Push at b-a, odd and even: {push_odd:.4f}, {push_even:.4f} Hartree")
for k, level in enumerate(bridge_levels, 1):
    print(f"Isolated bridge level {k}: {level:.5f} Hartree")
print(f"One oxygen, valence electrons: {electrons}")
print(f"One oxygen, levels below midgap: {below}")
print(f"One oxygen, electrons left over: {electrons-2*below}")
print(f"One oxygen, levels inside host gap: {gap_count(oxygen_spectrum)}")
print(f"Oxygen atoms in many-bridge test: {n_many}")
print(f"Many bridges, valence electrons: {many_electrons}")
print(f"Many bridges, levels below midgap: {many_below}")
print(f"Many bridges, levels inside host gap: {gap_count(many_spectrum)}")
print("Coupling scale: highest filled, lowest empty (Hartree); levels shifted into gap by finite cell")
for strength, (filled, empty, number) in zip(strengths, scan):
    print(f"  {strength:.1f}: {filled:.5f}, {empty:.5f}; {number}")
print(f"Substitutional lowering U: {U:.2f} Hartree")
print(f"Substitutional valence electrons: {sub_electrons}")
print(f"Substitutional electrons beyond 2N pairs: {sub_electrons-4*N}")
print(f"Substitutional extra occupied level: {extra_level:.5f} Hartree")
print(f"Lower bound on that level: {extra_bound:.5f} Hartree")
print(f"Its distance below conduction edge (finite-cell shift): {conduction_edge-extra_level:.5f} Hartree")
print(f"Chosen Si-O, Si-Si, Si-H lengths: {si_o}, {si_si}, {si_h} bohr")
print(f"Disilane highest filled orbital: {homo_disilane:.4f} Hartree")
print(f"Disiloxane highest filled orbital: {homo_disiloxane:.4f} Hartree")
print("Oxygen valence occupations: "
      + ", ".join(f"{x:.3f}" for x in oxygen_occupations[:4]) + " electrons")
print(f"Oxygen intrinsic-orbital charge: {oxygen_charge:.3f} elementary charges")
print("finished without a failed check")
```

It prints:

```
Network atoms N: 216
Couplings a, b: 0.04, 0.10 Hartree
Oxygen energies e_s, e_p: -0.90, -0.25 Hartree
Oxygen couplings t_s, t_p: 0.25, 0.30 Hartree
Si-O-Si angle: 150 degrees
Host valence edge: -0.06000 Hartree
Host conduction edge: -0.02000 Hartree
Host gap: 0.04000 Hartree = 1.088 eV
Bridge thresholds -a-b, b-a: -0.140, 0.060 Hartree
Push at b-a, odd and even: 0.5417, 0.1691 Hartree
Isolated bridge level 1: -1.02847 Hartree
Isolated bridge level 2: -0.56805 Hartree
Isolated bridge level 3: -0.27751 Hartree
Isolated bridge level 4: -0.25000 Hartree
Isolated bridge level 5: 0.11598 Hartree
Isolated bridge level 6: 0.27805 Hartree
One oxygen, valence electrons: 870
One oxygen, levels below midgap: 435
One oxygen, electrons left over: 0
One oxygen, levels inside host gap: 0
Oxygen atoms in many-bridge test: 12
Many bridges, valence electrons: 936
Many bridges, levels below midgap: 468
Many bridges, levels inside host gap: 0
Coupling scale: highest filled, lowest empty (Hartree); levels shifted into gap by finite cell
  0.0: -0.06000, -0.02089; 1
  0.1: -0.06000, -0.02069; 1
  0.2: -0.06000, -0.02035; 1
  0.5: -0.06000, -0.01988; 0
  1.0: -0.06000, -0.01975; 0
Substitutional lowering U: 0.10 Hartree
Substitutional valence electrons: 866
Substitutional electrons beyond 2N pairs: 2
Substitutional extra occupied level: -0.02037 Hartree
Lower bound on that level: -0.05820 Hartree
Its distance below conduction edge (finite-cell shift): 0.00037 Hartree
Chosen Si-O, Si-Si, Si-H lengths: 3.1, 4.4, 2.8 bohr
Disilane highest filled orbital: -0.4049 Hartree
Disiloxane highest filled orbital: -0.4473 Hartree
Oxygen valence occupations: 1.569, 1.605, 1.886, 1.899 electrons
Oxygen intrinsic-orbital charge: -0.960 elementary charges
finished without a failed check
```
